**K-shell fluorescence yield from hydrogenic and screened decay rates**

The program tests the yield $Y=Z^4/(Z^4+a)$ for an atom with one 1s hole and a full L shell, where $Z$ is the nuclear charge and $a$ is the Auger rate divided by the radiative rate per $Z^4$. It asserts that the radiative rate from quadrature follows $3(2/3)^8\alpha^3Z^4$, with $\alpha$ the fine-structure constant, and that the Auger rate agrees at $Z=10$ and $Z=30$. The closed Auger formula is checked against an explicit sum over 28 spin-orbital pairs, and the continuum waves against Coulomb functions and states in a large box. Random competing decay times check the branching law. The output gives $a=7.87\times10^5$ and a half-yield charge of 29.8. Hartree–Fock orbitals for Mg, Ca, Zn and Kr, with L electrons alone taking part in the decay, move the interpolated half point to 28.5. With these orbitals, which are those of the neutral atom and are not relaxed around the K hole, the computed Auger rate triples from Mg to Kr, while the radiative rate grows about 158-fold.

## Numerical check

```python
# Result under test: for one K (1s) hole and a full L shell,
#   radiative rate  G_R = 3 (2/3)^8 alpha^3 Z^4,   Auger rate G_A = constant,
#   fluorescence yield Y = Z^4/(Z^4 + a),  a = G_A / (3 (2/3)^8 alpha^3),
# with unscreened hydrogenic orbitals; screened atoms test how far it holds.
# Z: nuclear charge; alpha: fine-structure constant; P: radial function r*R(r).
# Hartree atomic units; continuum waves are normalised per unit energy.
import numpy as np
import mpmath as mp
from scipy.constants import fine_structure as alpha, physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from sympy.physics.wigner import gaunt
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
RAD_COEF = 3 * (2 / 3) ** 8 * alpha ** 3


def multipole_potential(k, r, f):
    """Integral of f(s) r_<^k / r_>^(k+1) over s."""
    h = r[1] - r[0]
    inner = cumulative_trapezoid(f * r ** k, dx=h, initial=0)
    outer = cumulative_trapezoid(f / r ** (k + 1), dx=h, initial=0)
    return inner / r ** (k + 1) + r ** k * (outer[-1] - outer)


def continuum(r, V, E, l, Z):
    """Regular wave by Numerov steps, scaled to unit energy normalisation."""
    h = r[1] - r[0]
    g = l * (l + 1) / r ** 2 + 2 * V - 2 * E
    e0 = E - (V[0] + Z / r[0])
    a1 = -Z / (l + 1)
    a2 = (-2 * Z * a1 - 2 * e0) / (4 * l + 6)
    start = r[:2] ** (l + 1) * (1 + a1 * r[:2] + a2 * r[:2] ** 2)
    w = (1 - h * h * g / 12).tolist()
    hg = (h * h * g).tolist()
    u = [float(start[0]), float(start[1])]
    y0, y1 = u[0] * w[0], u[1] * w[1]
    for n in range(1, len(r) - 1):
        y0, y1 = y1, 2 * y1 - y0 + hg[n] * u[n]
        u.append(y1 / w[n + 1])
    u = np.array(u)
    # local amplitude in the slowly varying outer region
    k = np.sqrt(-g[-5:])
    dk = (k[3] - k[1]) / (2 * h)
    du = (u[-5] - 8 * u[-4] + 8 * u[-2] - u[-1]) / (12 * h)
    k, u_end = k[2], u[-3]
    amp2 = k * u_end ** 2 + (du + dk / (2 * k) * u_end) ** 2 / k
    return u * np.sqrt(2 / np.pi / amp2)


def radial_integrals(r, P, wave):
    """Keys: (multipole k, l of filler, l of ejected, l of continuum)."""
    h = r[1] - r[0]
    y = {0: multipole_potential(0, r, P["1s"] * P["2s"]),
         1: multipole_potential(1, r, P["1s"] * P["2p"])}
    bound = {0: P["2s"], 1: P["2p"]}
    keys = [(0, 0, 0, 0), (0, 0, 1, 1), (1, 1, 0, 1),
            (1, 1, 1, 0), (1, 1, 1, 2)]
    return {q: h * np.sum(y[q[0]] * bound[q[2]] * wave[(q[1] + q[2], q[3])])
            for q in keys}


def auger_groups(R):
    """Closed sums for final holes 2s2s, 2s2p and 2p2p."""
    D, X = R[0, 0, 1, 1], R[1, 1, 0, 1] / 3
    return 2 * np.pi * np.array([
        R[0, 0, 0, 0] ** 2, 6 * (D * D + X * X - D * X),
        R[1, 1, 1, 0] ** 2 / 3 + 2 * R[1, 1, 1, 2] ** 2 / 3])


def auger_explicit(R):
    """Golden rule summed over every pair of L spin-orbitals."""
    space = [(0, 0), (1, -1), (1, 0), (1, 1)]
    final = [(l, m) for l in range(3) for m in range(-l, l + 1)]

    def direct(i, j, c):
        total = 0.0
        if c[1] != i[1] + j[1]:
            return total
        q = i[1]
        for k in range(abs(q), 3):
            ang = ((-1) ** q * float(gaunt(0, k, i[0], 0, -q, i[1]))
                   * (-1) ** c[1]
                   * float(gaunt(c[0], k, j[0], -c[1], q, j[1])))
            if abs(ang) > 1e-12:
                total += 4 * np.pi / (2 * k + 1) * ang * R[k, i[0], j[0], c[0]]
        return total

    table = {(i, j, c): direct(i, j, c)
             for i in space for j in space for c in final}
    spin_orbitals = [(o, s) for o in space for s in (0, 1)]
    rate, pairs = 0.0, 0
    for n, (i, si) in enumerate(spin_orbitals):
        for j, sj in spin_orbitals[n + 1:]:
            pairs += 1
            for c in final:
                for sc in (0, 1):
                    amp = 0.0
                    if si == 0 and sj == sc:
                        amp += table[i, j, c]
                    if sj == 0 and si == sc:
                        amp -= table[j, i, c]
                    rate += 2 * np.pi * amp ** 2
    assert pairs == 28
    return rate


def hydrogenic_orbitals(r, Z):
    return {"1s": 2 * Z ** 1.5 * r * np.exp(-Z * r),
            "2s": Z ** 1.5 / np.sqrt(2) * r * (1 - Z * r / 2)
            * np.exp(-Z * r / 2),
            "2p": Z ** 2.5 / (2 * np.sqrt(6)) * r ** 2 * np.exp(-Z * r / 2)}


def radiative_rate(r, P, omega):
    dip = (r[1] - r[0]) * np.sum(P["1s"] * r * P["2p"])
    return 4 / 3 * alpha ** 3 * omega ** 3 * dip ** 2, dip


def hydrogenic_case(Z, h, rmax):
    r = h * np.arange(1, int(round(rmax / h)) + 1)
    P = hydrogenic_orbitals(r, Z)
    waves = {l: continuum(r, -Z / r, Z * Z / 4, l, Z) for l in range(3)}
    wave = {(0, 0): waves[0], (1, 1): waves[1],
            (2, 0): waves[0], (2, 2): waves[2]}
    R = radial_integrals(r, P, wave)
    rad, dip = radiative_rate(r, P, 3 * Z * Z / 8)
    return r, waves, R, rad, dip


# Polarisation and direction sum for a tilted dipole
x, wx = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
ct, ph = np.meshgrid(x, phi, indexing="ij")
st = np.sqrt(1 - ct ** 2)
d = np.array([0.3, -0.5, 0.8])
e1d = ct * np.cos(ph) * d[0] + ct * np.sin(ph) * d[1] - st * d[2]
e2d = -np.sin(ph) * d[0] + np.cos(ph) * d[1]
ang_sum = np.sum(wx[:, None] * (e1d ** 2 + e2d ** 2)) * 2 * np.pi / 24
assert abs(ang_sum - 8 * np.pi / 3 * d @ d) < 1e-10

# Hydrogenic rates at two charges on grids that are not scaled copies
r10, waves10, R10, rad10, dip10 = hydrogenic_case(10, 0.001, 5.0)
r30, waves30, R30, rad30, dip30 = hydrogenic_case(30, 0.0004, 2.0)
groups10, groups30 = auger_groups(R10), auger_groups(R30)
GA10, GA = groups10.sum(), groups30.sum()
assert abs(GA10 / GA - 1) < 2e-3
for Zt, rate in ((10, rad10), (30, rad30)):
    assert abs(rate / (RAD_COEF * Zt ** 4) - 1) < 1e-5
explicit = auger_explicit(R30)
assert abs(explicit / GA - 1) < 1e-9

# Continuum waves against Coulomb functions
k30 = 30 / np.sqrt(2)
worst = 0.0
for l in range(3):
    for n in (100, 400, 1000, 2000, 3500):
        ref = np.sqrt(2 / (np.pi * k30)) * float(
            mp.re(mp.coulombf(l, -30 / k30, k30 * r30[n])))
        worst = max(worst, abs(waves30[l][n] - ref)
                    / np.sqrt(2 / (np.pi * k30)))
assert worst < 1e-3

# Energy normalisation against unit-normalised states in a large box (Z = 1)
hb, nb = 0.02, 10000
rb = hb * np.arange(1, nb + 1)
eb, vb = eigh_tridiagonal(1 / hb ** 2 - 1 / rb,
                          -0.5 / hb ** 2 * np.ones(nb - 1),
                          select="v", select_range=(0.18, 0.32))
Pb = hydrogenic_orbitals(rb, 1)
source = multipole_potential(0, rb, Pb["1s"] * Pb["2s"]) * Pb["2s"]
Mb = np.sqrt(hb) * (source @ vb)
density_form = Mb[1:-1] ** 2 / ((eb[2:] - eb[:-2]) / 2)
box_square = np.interp(0.25, eb[1:-1], density_form)
assert abs(box_square / R30[0, 0, 0, 0] ** 2 - 1) < 0.01

# Branching law from random competing decay times
a_const = GA / RAD_COEF
Z_half = a_const ** 0.25
rng = np.random.default_rng(7)
n_mc = 400000
t_photon = rng.exponential(1 / (RAD_COEF * 20 ** 4), n_mc)
t_auger = rng.exponential(1 / GA, n_mc)
mc_yield = np.mean(t_photon < t_auger)
formula_yield = 20 ** 4 / (20 ** 4 + a_const)
assert abs(mc_yield - formula_yield) < 5 * np.sqrt(0.25 / n_mc)
assert 25 < Z_half < 35


def screened_atom(symbol):
    """Hartree-Fock orbitals; outgoing wave in the two-hole ion potential."""
    mol = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp", verbose=0)
    Z = int(mol.atom_charge(0))
    assert Z == mol.nelectron          # all electrons treated
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    e = mf.mo_energy
    assert np.ptp(e[2:5]) < 1e-3       # three equal 2p levels
    h = 0.01 / Z
    r = h * np.arange(1, int(round(12 / h)) + 1)
    xyz = np.zeros((len(r), 3))
    xyz[:, 2] = r
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    psi = mol.eval_gto("GTOval_sph", xyz) @ occ
    P = {"1s": np.sqrt(4 * np.pi) * r * psi[:, 0],
         "2s": np.sqrt(4 * np.pi) * r * psi[:, 1],
         "2p": r * np.sqrt(4 * np.pi / 3 * np.sum(psi[:, 2:5] ** 2, axis=1))}
    for f in P.values():
        assert abs(h * np.sum(f * f) - 1) < 1e-3
    shell_density = 4 * np.pi * r ** 2 * 2 * np.sum(psi ** 2, axis=1)
    assert abs(h * np.sum(shell_density) - Z) < 2e-3 * Z
    V_atom = -Z / r + multipole_potential(0, r, shell_density)
    level = {"2s": e[1], "2p": np.mean(e[2:5])}
    yhole = {s: multipole_potential(0, r, P[s] ** 2) for s in level}
    wave, energies = {}, {}
    for label, i, j, ls in ((0, "2s", "2s", (0,)), (1, "2s", "2p", (1,)),
                            (2, "2p", "2p", (0, 2))):
        repulsion = h * np.sum(yhole[i] * P[j] ** 2)
        E = level[i] + level[j] - e[0] - repulsion
        energies[label] = E
        V_ion = V_atom - yhole[i] - yhole[j]
        for l in ls:
            wave[label, l] = continuum(r, V_ion, E, l, Z)
    GAs = auger_groups(radial_integrals(r, P, wave)).sum()
    omega = level["2p"] - e[0]
    GRs, _ = radiative_rate(r, P, omega)
    return Z, omega, energies[2], GRs, GAs


symbols = ["Mg", "Ca", "Zn", "Kr"]
atoms = [screened_atom(s) for s in symbols]
Zs, GRs, GAs = (np.array([a[i] for a in atoms]) for i in (0, 3, 4))
span = np.log(Zs[-1] / Zs[0])
slope_R = np.log(GRs[-1] / GRs[0]) / span
slope_A = np.log(GAs[-1] / GAs[0]) / span
log_ratio = np.log(GRs / GAs)
assert np.all(np.diff(log_ratio) > 0)
Z_half_atoms = np.exp(np.interp(0.0, log_ratio, np.log(Zs)))
assert 4.0 < slope_R < 5.3
assert 0.0 < slope_A < 1.2
assert abs(slope_R - slope_A - 4) < 0.6
assert 25 < Z_half_atoms < 35

print(f"fine-structure constant: {alpha:.8f}")
print(f"one hartree: {HARTREE_EV:.4f} eV")
print("HYDROGENIC MODEL (rates in atomic units)")
print(f"Z times dipole integral R: {30 * dip30:.5f} bohr")
print(f"3(2/3)^8: {3 * (2 / 3) ** 8:.6f}")
print(f"radiative rate / Z^4: {RAD_COEF:.5e}")
print(f"radiative rate by quadrature, Z=10: {rad10:.5e}")
print(f"radiative rate by quadrature, Z=30: {rad30:.5e}")
for name, key in (("S   2s2s->s, k=0", (0, 0, 0, 0)),
                  ("D   2s2p->p, k=0", (0, 0, 1, 1)),
                  ("3X  2p2s->p, k=1", (1, 1, 0, 1)),
                  ("T_s 2p2p->s, k=1", (1, 1, 1, 0)),
                  ("T_d 2p2p->d, k=1", (1, 1, 1, 2))):
    print(f"radial integral {name}: {R30[key]:+.6f}")
for name, value in zip(("2s2s", "2s2p", "2p2p"), groups30):
    print(f"Auger rate, final holes {name}: {value:.6f}")
print(f"Auger rate total, Z=10: {GA10:.6f}")
print(f"Auger rate total, Z=30: {GA:.6f} = {GA * HARTREE_EV:.4f} eV")
print(f"Auger rate, explicit 28-pair sum, Z=30: {explicit:.6f}")
print(f"S^2 from box states: {box_square:.6e}; "
      f"from continuum: {R30[0, 0, 0, 0] ** 2:.6e}")
print(f"largest continuum-wave error / amplitude: {worst:.1e}")
print(f"constant a: {a_const:.4e}")
print(f"half-yield charge a^(1/4): {Z_half:.2f}")
for Zp in (10, 20, 30, 40, 50):
    print(f"model yield at Z={Zp}: {Zp ** 4 / (Zp ** 4 + a_const):.4f}")
print(f"yield at Z=20 from random decay times: {mc_yield:.4f}")
print(f"(Z alpha)^2 at Z=30: {(30 * alpha) ** 2:.4f}")
print(f"omega/(c Z) at Z=30: {3 * 30 * alpha / 8:.4f}")
print("SCREENED ATOMS, HF/def2-TZVP, L electrons only (atomic units)")
for s, (Za, om, Ea, gr, ga) in zip(symbols, atoms):
    print(f"{s} Z={Za}: photon energy {om:.2f}, 2p2p Auger energy {Ea:.2f}")
    print(f"{s}: radiative {gr:.4e}, Auger {ga:.4e}, "
          f"yield {gr / (gr + ga):.4f}, a_eff {Za ** 4 * ga / gr:.3e}")
    print(f"{s}: hydrogenic model yield {Za ** 4 / (Za ** 4 + a_const):.4f}")
print(f"mean exponent of radiative rate, Mg to Kr: {slope_R:.3f}")
print(f"mean exponent of Auger rate, Mg to Kr: {slope_A:.3f}")
print(f"mean exponent of their ratio: {slope_R - slope_A:.3f}")
print(f"half-yield charge interpolated from atoms: {Z_half_atoms:.2f}")
print("every check passed")
```

It prints:

```
fine-structure constant: 0.00729735
one hartree: 27.2114 eV
HYDROGENIC MODEL (rates in atomic units)
Z times dipole integral R: 1.29027 bohr
3(2/3)^8: 0.117055
radiative rate / Z^4: 4.54870e-08
radiative rate by quadrature, Z=10: 4.54870e-04
radiative rate by quadrature, Z=30: 3.68445e-02
radial integral S   2s2s->s, k=0: +0.019897
radial integral D   2s2p->p, k=0: +0.017587
radial integral 3X  2p2s->p, k=1: +0.031027
radial integral T_s 2p2p->s, k=1: -0.029994
radial integral T_d 2p2p->d, k=1: +0.073445
Auger rate, final holes 2s2s: 0.002488
Auger rate, final holes 2s2p: 0.008836
Auger rate, final holes 2p2p: 0.024480
Auger rate total, Z=10: 0.035802
Auger rate total, Z=30: 0.035803 = 0.9742 eV
Auger rate, explicit 28-pair sum, Z=30: 0.035803
S^2 from box states: 3.959904e-04; from continuum: 3.959066e-04
largest continuum-wave error / amplitude: 3.2e-06
constant a: 7.8710e+05
half-yield charge a^(1/4): 29.79
model yield at Z=10: 0.0125
model yield at Z=20: 0.1689
model yield at Z=30: 0.5072
model yield at Z=40: 0.7648
model yield at Z=50: 0.8882
yield at Z=20 from random decay times: 0.1687
(Z alpha)^2 at Z=30: 0.0479
omega/(c Z) at Z=30: 0.0821
SCREENED ATOMS, HF/def2-TZVP, L electrons only (atomic units)
Mg Z=12: photon energy 46.75, 2p2p Auger energy 43.12
Mg: radiative 3.5079e-04, Auger 7.5449e-03, yield 0.0444, a_eff 4.460e+05
Mg: hydrogenic model yield 0.0257
Ca Z=20: photon energy 135.73, 2p2p Auger energy 119.31
Ca: radiative 4.1573e-03, Auger 1.5591e-02, yield 0.2105, a_eff 6.001e+05
Ca: hydrogenic model yield 0.1689
Zn Z=30: photon energy 314.38, 2p2p Auger energy 270.88
Zn: radiative 2.5311e-02, Auger 2.0764e-02, yield 0.5494, a_eff 6.645e+05
Zn: hydrogenic model yield 0.5072
Kr Z=36: photon energy 457.15, 2p2p Auger energy 388.51
Kr: radiative 5.5509e-02, Auger 2.2604e-02, yield 0.7106, a_eff 6.840e+05
Kr: hydrogenic model yield 0.6809
mean exponent of radiative rate, Mg to Kr: 4.610
mean exponent of Auger rate, Mg to Kr: 0.999
mean exponent of their ratio: 3.611
half-yield charge interpolated from atoms: 28.46
every check passed
```
